# Peak Temperature Rise Around a Point Thermal Spike in a Solid: test program

```python
"""
Peak temperature rise of an instantaneous point thermal spike.
Result under test, for an infinite solid with constant properties:
    u_max(r) = (3/(2 pi e))**1.5 * A / r**3,  at time r**2/(6 D)
u: temperature rise (K); r: distance from the source (nm);
A: deposited energy / volumetric heat capacity (K nm^3);
D: thermal diffusivity (nm^2/ps); e: base of natural logarithms.
A Gaussian source has standard deviation s (nm) along each axis.
Material inputs are rough typical values for silicon.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import erf, erfc

kB = constants.k / constants.e          # eV/K
energy = 100.0                         # eV
atom_density = 50.0                    # atoms/nm^3
ambient = 300.0                        # K
melting = 1700.0                       # K, rough
debye_temperature = 640.0              # K, rough
sound_speed = 6.0                      # nm/ps, rough
pulse = 0.2                            # ps, rough collision-cascade time
source_width = 0.8                     # nm
source_depth = 1.0                     # nm
r_main = 2.0                           # nm
cm2s_to_nm2ps = 1e14 / 1e12
D_amorphous_cm = 0.01                  # cm^2/s
D_crystal_cm = 0.8                     # cm^2/s
D_am = D_amorphous_cm * cm2s_to_nm2ps
D_cr = D_crystal_cm * cm2s_to_nm2ps
heat_capacity = 3 * kB * atom_density  # eV/(K nm^3)
A = energy / heat_capacity
coefficient = (3 / (2 * np.pi * np.e))**1.5


def peak_formula(r):
    return coefficient * A / r**3


def kernel(r, t, D):
    return A * (4*np.pi*D*t)**-1.5 * np.exp(-r*r/(4*D*t))


def fourier_rise(r, t, D, s=0.0):
    """Sum decaying Fourier modes, without using the closed kernel."""
    k_max = 9 / np.sqrt(s*s + 2*D*t)
    k = np.linspace(0, k_max, 4001)
    modes = k*k*np.sinc(k*r/np.pi)*np.exp(-D*k*k*t - k*k*s*s/2)
    return A/(2*np.pi**2) * np.sum(modes) * (k[1]-k[0])


def numerical_peak(r, D, s=0.0):
    scale = r*r/D
    found = minimize_scalar(
        lambda x: -fourier_rise(r, scale*np.exp(x), D, s),
        bounds=(np.log(0.02), np.log(5)), method="bounded",
        options={"xatol": 1e-8})
    return -found.fun, scale*np.exp(found.x)


# The closed kernel obeys the radial heat equation and conserves energy.
rs, ts, Ds = sp.symbols("r t D", positive=True)
us = (4*sp.pi*Ds*ts)**sp.Rational(-3, 2)*sp.exp(-rs**2/(4*Ds*ts))
residual = sp.diff(us, ts) - Ds*sp.diff(rs**2*sp.diff(us, rs), rs)/rs**2
assert sp.simplify(residual/us) == 0
total = quad(lambda r: 4*np.pi*r*r*kernel(r, 0.7, D_am), 0, 20)[0]
assert abs(total/A - 1) < 1e-8
for r, t in ((1.0, 0.1), (2.0, 0.7), (4.0, 5.0)):
    assert np.isclose(fourier_rise(r, t, D_am), kernel(r, t, D_am), rtol=1e-8)

# Height, time and exponent from numerical maximization.
radii = np.array([1.0, 2.0, 4.0, 8.0])
slopes = []
for D in (D_am, D_cr):
    results = np.array([numerical_peak(r, D) for r in radii])
    assert np.allclose(results[:, 0], peak_formula(radii), rtol=1e-7)
    assert np.allclose(results[:, 1], radii**2/(6*D), rtol=1e-4)
    slopes.append(np.polyfit(np.log(radii), np.log(results[:, 0]), 1)[0])
assert np.allclose(slopes, -3, atol=1e-6)

# Energy enclosed by radius r when the peak arrives there.
t_main = r_main**2/(6*D_am)
enclosed = quad(lambda r: 4*np.pi*r*r*kernel(r, t_main, D_am),
                0, r_main)[0]/A
enclosed_formula = erf(np.sqrt(1.5)) - np.sqrt(6/np.pi)*np.exp(-1.5)
assert np.isclose(enclosed, enclosed_formula, rtol=1e-8)

# With constant D, a Gaussian source preserves the outer peak but not the inner.
gaussian_peak, gaussian_time = numerical_peak(r_main, D_am, source_width)
assert np.isclose(gaussian_peak, peak_formula(r_main), rtol=1e-7)
assert np.isclose(gaussian_time,
                  (r_main**2/3-source_width**2)/(2*D_am), rtol=1e-4)
inner_times = np.linspace(0, 2, 201)
inner_rises = [fourier_rise(1.0, t, D_am, source_width) for t in inner_times]
assert np.argmax(inner_rises) == 0
assert inner_rises[0] < 0.95*peak_formula(1.0)
source_center = fourier_rise(0.0, 0.0, D_am, source_width)


# Uniform heating for a finite time.
def pulse_rise(t, D):
    lower = max(t-pulse, 1e-9)
    return quad(lambda lag: kernel(r_main, lag, D)/pulse,
                lower, t, epsabs=1e-9, epsrel=1e-9, limit=200)[0]


def pulse_peak(D):
    found = minimize_scalar(lambda t: -pulse_rise(t, D),
                            bounds=(pulse, pulse+r_main**2/(6*D)),
                            method="bounded", options={"xatol": 1e-8})
    return -found.fun


for D in (D_am, D_cr):
    t = 1.5*pulse
    closed = A/(4*np.pi*D*r_main*pulse)*(
        erfc(r_main/np.sqrt(4*D*t))-erfc(r_main/np.sqrt(4*D*(t-pulse))))
    assert np.isclose(pulse_rise(t, D), closed, rtol=1e-6)
pulse_am, pulse_cr = pulse_peak(D_am), pulse_peak(D_cr)
assert pulse_am/peak_formula(r_main) > 0.98
assert pulse_cr/peak_formula(r_main) < 0.5


# Insulating plane: original source plus an equal image source.
def surface_peak(D):
    # The observation point is directly below the source.
    image_distance = r_main + 2*source_depth
    scale = r_main**2/D
    found = minimize_scalar(
        lambda x: -(kernel(r_main, x*scale, D)
                    + kernel(image_distance, x*scale, D)),
        bounds=(0.03, 1.0), method="bounded", options={"xatol": 1e-8})
    return -found.fun


def half_space_density(radius, z):
    direct = np.hypot(radius, z-source_depth)
    image = np.hypot(radius, z+source_depth)
    return 2*np.pi*radius*(kernel(direct, 0.5, D_am)
                           + kernel(image, 0.5, D_am))


half_total = dblquad(half_space_density, 0, 12, 0, 12,
                     epsabs=1e-5, epsrel=1e-7)[0]
assert np.isclose(half_total, A, rtol=1e-6)
surface_am, surface_cr = surface_peak(D_am), surface_peak(D_cr)
assert np.isclose(surface_am, surface_cr, rtol=1e-8)


# Conservative radial finite volumes, also with D(T)=D0*(T/ambient)^power.
# The source is Gaussian; when D varies with T, its width also affects the
# outer peaks and the exponent.
def volume_peaks(D0, power):
    dr, outer = 0.05, 16.0
    faces = np.arange(round(outer/dr)+1)*dr
    centers = (faces[1:]+faces[:-1])/2
    volumes = 4*np.pi*np.diff(faces**3)/3
    initial = np.exp(-centers**2/(2*source_width**2))
    initial *= A/np.sum(initial*volumes)

    def rate(t, rise):
        local_T = ambient + (rise[1:]+rise[:-1])/2
        D = D0*(local_T/ambient)**power
        flow = np.zeros(len(faces))
        flow[1:-1] = 4*np.pi*faces[1:-1]**2*D*np.diff(rise)/dr
        return np.diff(flow)/volumes

    solution = solve_ivp(rate, (0, 8), initial, method="LSODA",
                         t_eval=np.linspace(0, 8, 2001), rtol=1e-7,
                         atol=1e-7, lband=1, uband=1)
    assert solution.success
    assert np.isclose(np.sum(solution.y[:, -1]*volumes), A, rtol=1e-5)
    peaks = []
    for r in (2.0, 4.0):
        j = round(r/dr)
        peaks.append(np.max((solution.y[j-1]+solution.y[j])/2))
    return np.array(peaks)


constant_peaks = volume_peaks(D_am, 0)
variable_peaks = volume_peaks(D_am, -1)
variable_fast = volume_peaks(3*D_am, -1)
# Half a percent allows for the finite radial cells and time sampling.
assert np.allclose(constant_peaks, peak_formula(np.array([2., 4.])), rtol=5e-3)
assert np.allclose(variable_peaks, variable_fast, rtol=1e-3)
constant_slope = np.log(constant_peaks[1]/constant_peaks[0])/np.log(2)
variable_slope = np.log(variable_peaks[1]/variable_peaks[0])/np.log(2)
assert abs(constant_slope+3) < 0.01
assert abs(variable_slope+3) > 0.02

# Size of further neglected effects.
x_debye = debye_temperature/ambient
debye_ratio = 3/x_debye**3*quad(
    lambda x: x**4*np.exp(x)/np.expm1(x)**2, 0, x_debye)[0]
atoms_inside = atom_density*4*np.pi*r_main**3/3
fluctuation = ambient/np.sqrt(3*atoms_inside)
melt_radius = (coefficient*A/(melting-ambient))**(1/3)
r_sound_am, r_sound_cr = 6*D_am/sound_speed, 6*D_cr/sound_speed


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Deposited energy", energy, "eV")
show("Atomic density", atom_density, "atoms/nm^3")
show("Ambient temperature", ambient, "K")
show("Volumetric heat capacity", heat_capacity, "eV/(K nm^3)")
show("Energy / heat capacity A", A, "K nm^3")
show("Peak coefficient", coefficient)
show("Peak rise times r^3", coefficient*A, "K nm^3")
show("Peak / uniform-sphere rise", coefficient*4*np.pi/3)
show("Energy fraction inside r at peak", enclosed)
show("Amorphous diffusivity", D_amorphous_cm, "cm^2/s")
show("Crystal diffusivity", D_crystal_cm, "cm^2/s")
show("Amorphous diffusivity", D_am, "nm^2/ps")
show("Crystal diffusivity", D_cr, "nm^2/ps")
for r in radii:
    print(f"r={r:g} nm: peak={peak_formula(r):.4g} K; "
          f"time amorphous={r*r/(6*D_am):.4g} ps, "
          f"crystal={r*r/(6*D_cr):.4g} ps")
show("Fitted exponent, amorphous", slopes[0], digits=7)
show("Fitted exponent, crystal", slopes[1], digits=7)
show("Gaussian source width s", source_width, "nm")
show("Radius sqrt(3)*s", np.sqrt(3)*source_width, "nm")
show("Gaussian source: central initial rise", source_center, "K")
show("Gaussian source: peak at 2 nm", gaussian_peak, "K")
show("Gaussian source: peak time at 2 nm", gaussian_time, "ps")
show("Gaussian source: peak at 1 nm", inner_rises[0], "K")
show("Rough crystal melting temperature", melting, "K")
show("Nominal point-source melting radius", melt_radius, "nm")
show("Heating pulse duration", pulse, "ps")
show("Pulse: peak at 2 nm, amorphous", pulse_am, "K")
show("Pulse: peak at 2 nm, crystal", pulse_cr, "K")
show("Source depth below insulating surface", source_depth, "nm")
show("With surface: peak 2 nm below source", surface_am, "K")
show("Rough sound speed", sound_speed, "nm/ps")
show("Required speed at 2 nm, amorphous", 6*D_am/r_main, "nm/ps")
show("Required speed at 2 nm, crystal", 6*D_cr/r_main, "nm/ps")
show("Radius where arrival is at sound speed, amorphous", r_sound_am, "nm")
show("Radius where arrival is at sound speed, crystal", r_sound_cr, "nm")
show("Peak at that radius, crystal", peak_formula(r_sound_cr), "K")
show("Rough Debye temperature", debye_temperature, "K")
show("Debye / classical heat capacity at ambient", debye_ratio)
show("Atoms inside 2 nm", atoms_inside)
show("Thermal fluctuation inside 2 nm", fluctuation, "K")
show("Finite volumes, constant D: peak at 2 nm", constant_peaks[0], "K")
show("Finite volumes, constant D: peak at 4 nm", constant_peaks[1], "K")
show("D proportional to 1/T, Gaussian source: peak at 2 nm", variable_peaks[0], "K")
show("D proportional to 1/T, Gaussian source: peak at 4 nm", variable_peaks[1], "K")
show("Same, D0 tripled: peak at 2 nm", variable_fast[0], "K")
show("Two-point exponent, constant D", constant_slope)
show("Two-point exponent, D proportional to 1/T, Gaussian source", variable_slope)
print("ALL CHECKS PASSED")
```

It prints:

```
Deposited energy: 100 eV
Atomic density: 50 atoms/nm^3
Ambient temperature: 300 K
Volumetric heat capacity: 0.012926 eV/(K nm^3)
Energy / heat capacity A: 7736.3 K nm^3
Peak coefficient: 0.073616
Peak rise times r^3: 569.52 K nm^3
Peak / uniform-sphere rise: 0.30836
Energy fraction inside r at peak: 0.60837
Amorphous diffusivity: 0.01 cm^2/s
Crystal diffusivity: 0.8 cm^2/s
Amorphous diffusivity: 1 nm^2/ps
Crystal diffusivity: 80 nm^2/ps
r=1 nm: peak=569.5 K; time amorphous=0.1667 ps, crystal=0.002083 ps
r=2 nm: peak=71.19 K; time amorphous=0.6667 ps, crystal=0.008333 ps
r=4 nm: peak=8.899 K; time amorphous=2.667 ps, crystal=0.03333 ps
r=8 nm: peak=1.112 K; time amorphous=10.67 ps, crystal=0.1333 ps
Fitted exponent, amorphous: -3
Fitted exponent, crystal: -3
Gaussian source width s: 0.8 nm
Radius sqrt(3)*s: 1.3856 nm
Gaussian source: central initial rise: 959.39 K
Gaussian source: peak at 2 nm: 71.19 K
Gaussian source: peak time at 2 nm: 0.34667 ps
Gaussian source: peak at 1 nm: 439.24 K
Rough crystal melting temperature: 1700 K
Nominal point-source melting radius: 0.74096 nm
Heating pulse duration: 0.2 ps
Pulse: peak at 2 nm, amorphous: 70.795 K
Pulse: peak at 2 nm, crystal: 13.942 K
Source depth below insulating surface: 1 nm
With surface: peak 2 nm below source: 72.048 K
Rough sound speed: 6 nm/ps
Required speed at 2 nm, amorphous: 3 nm/ps
Required speed at 2 nm, crystal: 240 nm/ps
Radius where arrival is at sound speed, amorphous: 1 nm
Radius where arrival is at sound speed, crystal: 80 nm
Peak at that radius, crystal: 0.0011123 K
Rough Debye temperature: 640 K
Debye / classical heat capacity at ambient: 0.80484
Atoms inside 2 nm: 1675.5
Thermal fluctuation inside 2 nm: 4.2314 K
Finite volumes, constant D: peak at 2 nm: 71.194 K
Finite volumes, constant D: peak at 4 nm: 8.8985 K
D proportional to 1/T, Gaussian source: peak at 2 nm: 62.472 K
D proportional to 1/T, Gaussian source: peak at 4 nm: 8.5759 K
Same, D0 tripled: peak at 2 nm: 62.471 K
Two-point exponent, constant D: -3.0001
Two-point exponent, D proportional to 1/T, Gaussian source: -2.8649
ALL CHECKS PASSED
```
